Counting Ion Histories for a Rare-Event Probability

**The situation**

A Monte Carlo program for ion implantation follows N ions, one after another, through a target. N is fixed before the run starts. Each history has the same probability p of producing a certain rare event, such as an unusually long path, and the histories are statistically independent. A history scores X = 1 if the event happens and X = 0 if it does not. Such histories are called unweighted, because every hit counts as one. If k histories score a hit, the estimate of p is the hit fraction k/N.

The standard error of the estimate is the standard deviation of k/N over many imagined repetitions of the whole run. The relative standard error ε is this standard deviation divided by the true p.

Algebra is in atomic units, with energies in hartree and lengths in bohr. The probabilities below contain only ratios of energies and ratios of lengths, so numbers may be inserted in eV and angstrom without conversion factors.

**Part (a)**

Find the mean and variance of one score, and then the mean and variance of k/N. State where independence is used.

**Answer**

The score is 1 with probability p and 0 with probability 1 − p, so its mean is

⟨X⟩ = 1·p + 0·(1 − p) = p.

Since 1² = 1 and 0² = 0, X² equals X, and therefore ⟨X²⟩ = p. The variance is

Var(X) = ⟨X²⟩ − ⟨X⟩² = p − p² = p(1 − p).

The number of hits is k = X₁ + X₂ + … + X_N. Its mean is Np, so the mean of k/N is p: the estimate has no systematic offset from p. The variance of k is

Var(k) = ⟨(k − Np)²⟩ = Σᵢ Σⱼ ⟨(Xᵢ − p)(Xⱼ − p)⟩.

For i ≠ j, independence lets the average of the product be written as a product of averages, ⟨Xᵢ − p⟩⟨Xⱼ − p⟩ = 0·0 = 0. The N terms with i = j remain, each equal to p(1 − p). Hence

Var(k) = N p(1 − p).

Dividing k by N divides its variance by N²:

Var(k/N) = p(1 − p)/N.

**Part (b)**

Derive the number of histories needed for a given ε. Show that a tail probability of 0.0001 with a relative standard error of ten percent requires about one million histories. What happens if the error is to be halved, and what if p is not small?

**Answer**

The relative standard error is the square root of the variance, divided by p:

ε = (1/p) √[p(1 − p)/N] = √[(1 − p)/(N p)].

Squaring gives ε² = (1 − p)/(N p), and solving for N gives

N = (1 − p)/(p ε²).

If the right-hand side is not an integer, it is rounded up. For the numbers asked,

N = 0.9999/(0.0001 × 0.1²) = 0.9999/0.000001 = 999,900.

This is about one million. It is a requirement and not merely a sufficient number, because ε falls steadily as N grows: with fewer histories the relative standard error of the hit fraction is above ten percent.

The expected number of hits is Np = 99.99. For small p the factor 1 − p is close to 1, and

ε ≈ 1/√(Np).

The precision is thus set by the expected number of hits. Ten percent needs about 100 hits, and at p = 0.0001 one hit costs on average 10,000 histories. The product of the two numbers is the million.

Because N varies as 1/ε², halving the error multiplies the work by four. For ε = 0.05,

N = 0.9999/(0.0001 × 0.0025) = 3,999,600.

For an event that is not rare the demand is slight. With p = 1/2 and ε = 0.1,

N = 0.5/(0.5 × 0.01) = 100.

As p approaches 1 at fixed ε, the right-hand side of the formula tends to zero and a single history is enough, since nearly every history then gives the same score. In the opposite limit, p → 0, N grows as 1/p. A tail ten times rarer needs ten times as many histories for the same relative error.

**Part (c)**

What is the chance that a run of 999,900 histories gives an estimate within ten percent of p = 0.0001? What can be expected from a run of only 10,000 histories, and what may be concluded if it records no hit?

**Answer**

A particular sequence of scores with k hits has probability pᵏ(1 − p)ᴺ⁻ᵏ. There are N!/[k!(N − k)!] such sequences, so

P(k) = {N!/[k!(N − k)!]} pᵏ (1 − p)ᴺ⁻ᵏ.

This is the binomial distribution. The estimate lies within ten percent of p if k differs from 99.99 by at most 9.999, which means 90 ≤ k ≤ 109. Summing P(k) over these values gives 0.683. Nearly one run in three therefore misses by more than ten percent. The standard error describes a typical deviation and is not a bound.

The same distribution checks part (b) without using the variance formula. If the mean square of k/N − p is summed term by term over P(k), and N is varied until the relative error first reaches ten percent, the search ends at 999,900.

For N = 10,000 the expected number of hits is 1, and the relative standard error is √(0.9999/1), or about 100 percent. The chance of no hit at all is

P(0) = (1 − p)ᴺ = 0.9999¹⁰⁰⁰⁰ = 0.368.

This is close to 1/e, because ln(1 − p) ≈ −p for small p, so that (1 − p)ᴺ ≈ exp(−Np) = exp(−1).

A run without hits gives the estimate zero. If this estimate is put in place of p in the variance p(1 − p)/N, the reported standard error is also zero, which would wrongly suggest certainty. A sound conclusion is an upper limit. One asks which p would make an empty run as unlikely as five percent:

exp(−Np) = 0.05, so p = (ln 20)/N ≈ 3.0/N.

For N = 10,000 this is 0.0003. Any larger p would have produced an empty run with a probability below five percent. The true value 0.0001 is compatible with this limit, but the run has not measured it.

**Part (d)**

The remaining parts apply the result to a transport model whose tail can be calculated independently. An ion of mass M and energy E strikes a resting target atom of the same mass. Both are smooth hard spheres whose centres are a distance d apart at contact. Show that the fraction of energy kept by the ion is uniformly distributed between 0 and 1. The motion is non-relativistic.

**Answer**

Let the ion arrive with velocity **v**, and let **n** be the unit vector from its centre to that of the target atom at contact. Smooth spheres exert no sideways force on each other, so momentum passes along **n** alone. The target atom leaves with velocity w**n**, and momentum conservation with equal masses leaves the ion with **v** − w**n**. Energy conservation, divided by M/2, reads

v² = |**v** − w**n**|² + w² = v² − 2w(**v**·**n**) + 2w².

Hence 2w(w − **v**·**n**) = 0. The solution w = 0 means no collision, so

w = **v**·**n** = v cos α,

where α is the angle between **v** and **n**. The impact parameter b is the distance of the target centre from the ion's line of flight. At contact, sin α = b/d. The transferred energy T is therefore given by

T/E = w²/v² = cos²α = 1 − b²/d²,

and the ion keeps the fraction

u = 1 − T/E = b²/d².

In a random medium, all points of the disc of area πd² are equally likely points of impact. The probability that u is below some value x between 0 and 1 is the probability that b is below d√x:

P(u < x) = π(d²x)/(πd²) = x.

This is the uniform distribution. On average the ion loses half its energy in a collision, but the loss in a single collision can be anything from nothing to all of it.

**Part (e)**

The ion starts with energy E₀, and its history ends at the first collision that leaves it at or below the cutoff energy E_c. Let B be the number of collisions it survives above the cutoff. Find the distribution of B. The free flights between collisions are independent, with mean length λ. Find the mean path length for E₀ = 10,000 eV, E_c = 10 eV and λ = 20 angstrom, which are round model parameters. Electronic stopping is left out, and target atoms set in motion are not followed. The medium is taken as unbounded, so no history ends by leaving through a surface.

**Answer**

After n collisions the energy is E₀u₁u₂…uₙ, with independent uniform factors. Products become sums on taking logarithms, so define yᵢ = −ln uᵢ. Then

P(yᵢ > y) = P(uᵢ < exp(−y)) = exp(−y),

which means that yᵢ has the exponential density exp(−y), with mean 1. The ion is still above the cutoff after n collisions if

y₁ + y₂ + … + yₙ < L, where L = ln(E₀/E_c).

Let fₙ(y) be the density of the sum of n such terms. It is

fₙ(y) = yⁿ⁻¹ exp(−y)/(n − 1)!.

This holds for n = 1. If it holds for n, adding one more term gives

fₙ₊₁(y) = ∫₀^y fₙ(z) exp[−(y − z)] dz = exp(−y) ∫₀^y zⁿ⁻¹/(n − 1)! dz = yⁿ exp(−y)/n!,

which is the same form with n + 1 in place of n. Now B = n means that the first n terms sum to some y < L and that the next term exceeds L − y:

P(B = n) = ∫₀^L fₙ(y) exp[−(L − y)] dy = exp(−L) ∫₀^L yⁿ⁻¹/(n − 1)! dy = Lⁿ exp(−L)/n!.

For n = 0 the first term alone must exceed L, which has probability exp(−L), in agreement with the formula. B is thus a Poisson number. Its mean is

⟨B⟩ = Σₙ n Lⁿ exp(−L)/n! = L exp(−L) Σₙ₌₁ Lⁿ⁻¹/(n − 1)! = L exp(−L) exp(L) = L.

The ion makes one flight before each of the B survived collisions and one more before the final collision, B + 1 in all. The hard-sphere cross-section πd² does not depend on energy, so λ is the same for every flight and the flight lengths are independent of B. The mean path length is

⟨S⟩ = λ(⟨B⟩ + 1) = λ(1 + L).

With L = ln(10,000/10) = ln 1000 = 6.908,

⟨S⟩ = 20 × 7.908 = 158.2 angstrom.

The simulated histories of part (g) give a mean of 7.908 flights and a mean path of 158.1 angstrom.

**Part (f)**

The chance of a collision per unit length is constant and equal to 1/λ. Derive the probability that the path length S exceeds a given s, and state the threshold that is exceeded with probability 0.0001. How is this threshold related to the depth reached?

**Answer**

Let Q(s) be the probability of flying a distance s without a collision. In a further short distance ds a fraction ds/λ of the surviving flights ends, so dQ/ds = −Q/λ. With Q(0) = 1 this gives Q(s) = exp(−s/λ). Measured in units of λ, a flight therefore has the same exponential distribution as the yᵢ of part (e).

Imagine the sequence of flights continued without end, and put a mark on the path at the end of each flight. Let A be the number of marks within the length s. The calculation of part (e) applies with L replaced by s/λ, so A is a Poisson number with mean s/λ. It is independent of B, since flight lengths and energy losses are drawn independently.

The real history ends at mark number B + 1. Its path is longer than s if that mark lies beyond s, which happens when at most B marks lie within s. The events S > s and A ≤ B are therefore the same, and

P(S > s) = Σ_B [L^B exp(−L)/B!] Σ_A [(s/λ)^A exp(−s/λ)/A!],

where B runs from 0 to infinity and A from 0 to B.

A simple limit confirms the form. If E₀ is only just above E_c, then L → 0 and only B = 0 contributes. The sum reduces to exp(−s/λ), the probability that a single flight is longer than s.

P(S > s) falls steadily as s grows, so there is one threshold for a given probability. Setting the sum equal to 0.0001 and solving numerically gives s/λ = 28.34, or

s = 28.34 × 20 angstrom = 567 angstrom (1071 bohr).

This is 567/158.2 = 3.6 times the mean path.

S is measured along the bent track. The depth below the surface cannot exceed it, because a straight line is the shortest connection between two points. An ion deeper than 567 angstrom must have travelled more than 567 angstrom, so in this model the probability of such a depth is at most 0.0001. This is an upper bound and not an estimate: long paths are strongly bent, and the depth exceeded with probability 0.0001 is well short of 567 angstrom. The formulas for ⟨S⟩ and P(S > s) also ignore the surface. Some ions scatter back out through it after several collisions. Ending those histories there can only shorten S, so the mean path and the tail probability become smaller and the bound still holds. By part (b), estimating that probability to ten percent takes at least as many unweighted histories as the path-length tail, provided the probability is not zero.

**Part (g)**

Eight separate runs of 999,900 histories each were followed collision by collision. The numbers of paths longer than the threshold were

97, 82, 89, 103, 107, 108, 98, 92.

Are these counts consistent with p = 0.0001 and a relative standard error of ten percent? What error would the first run report from its own data, and how should the runs be combined?

**Answer**

The expected count is 99.99. Six of the eight counts lie between 90 and 109, while 82 and 89 fall outside. Part (c) predicts 8 × 0.683 = 5.5 runs inside on average, so two misses are unremarkable.

The squared deviations from 99.99 add up to 643.5. Their mean is 643.5/8 = 80.4, with square root 9.0, which is a relative scatter of 9.0 percent. Eight runs cannot fix a scatter closely. For a nearly normal distribution of standard deviation σ, the squared deviation has mean σ² and standard deviation √2 σ². The mean of n squared deviations then has relative uncertainty √(2/n), and its square root has half of that, 1/√(2n). For n = 8 this is 25 percent of the scatter itself, so 9.0 percent agrees with the predicted 10 percent.

A sharper test uses a less rare tail. For p = 0.01, ten percent needs

N = 0.99/(0.01 × 0.01) = 9900 histories.

The same histories, divided into 808 short runs of 9900 and scored at the path length exceeded with probability 0.01 (378 angstrom), show a relative scatter of 10.03 percent. The uncertainty of this scatter is 1/√1616, or 2.5 percent of its value. The law for ε is thus confirmed closely at p = 0.01, and the eight long runs are compatible with it at p = 0.0001.

In practice p is unknown, and a run must use its own estimate. The first run gives

k/N = 97/999,900 = 0.0000970,

and, since N(k/N) = k, it reports the relative error

√[(1 − k/N)/k] ≈ 1/√97 = 0.102.

This reported error fluctuates too. The run with 82 hits reports 1/√82 = 0.110 and the run with 108 hits reports 1/√108 = 0.096.

The runs are equally long and should be combined by adding hits and histories:

776/7,999,200 = 0.0000970.

That this equals the first run's estimate is a coincidence, as 776 = 8 × 97. The predicted relative error is now 0.1/√8 = 0.035. The pooled estimate is 3.0 percent below p, less than one standard error.

Weighting each run by the inverse of its own reported variance would be a mistake. For small p that variance is nearly proportional to k, so runs that happened to score few hits would receive the largest weights. The combined count per run would be

8/(1/97 + 1/82 + … + 1/92) = 96.2

instead of the plain average 97.0, a shift towards low values caused by the weighting alone.

Finally, the histories can be cut into 799 groups of 10,000. The share of groups without a hit is 0.379, against the predicted 0.368. The standard error of this share is √(0.368 × 0.632/799) = 0.017, so the two agree.

**Part (h)**

Under which changes of the assumptions does the figure of one million no longer apply?

**Answer**

Independence can fail. Suppose a faulty random-number stream makes each history appear m times. The hit fraction of N histories is then that of N/m different ones, and

Var(k/N) = m p(1 − p)/N.

The number required for the same error is m times larger, although the output looks like an ordinary run.

The scores can be weighted. In some methods rare paths are sampled more often than they occur, and each hit then carries a weight that keeps the mean score equal to p. If one score has variance V, the steps of parts (a) and (b) give

ε² = V/(N p²), so N = V/(p² ε²).

For unweighted scores V = p(1 − p), and the earlier result returns. A method with smaller V needs fewer histories, and a poor choice of weights with larger V needs more. The million belongs to the unweighted method, not to the tail probability as such.

The model can be wrong. The hit fraction approaches the probability p of the model, whatever its relation to a real target. Here electronic stopping is absent, the atoms are hard spheres with an energy-independent mean free path, there is no surface, and the medium is random. In a crystalline target the deep tail is governed largely by channelling along open lattice directions, which this model does not contain. The difference this makes to p is not reduced by further histories, and ε does not include it. A statistical error of ten percent states how well the model has been sampled, not how well it describes an implanted solid.

The main computed values are listed in the numerical output that follows; the others follow from them by the arithmetic shown.

Values computed for the example and the checks

```
tail probability p: 0.0001
target relative standard error: 0.10
variance of one score p(1-p): 0.00009999
required histories, formula: 999900
required histories, search on binomial sum: 999900
relative error at that N, binomial sum: 0.100000
relative error at 1000000 histories: 0.099995
expected hits N p: 99.99
required histories for relative error 0.05: 3999600
hit counts within ten percent of N p: 90 to 109
chance of such a count: 0.6831
relative error at 10000 histories: 0.9999
chance of no hit in 10000 histories, formula: 0.3679
share of 799 simulated groups with no hit: 0.3792
initial energy E0: 10000 eV
cutoff energy Ec: 10 eV
mean free path: 20 angstrom
L = ln(E0/Ec): 6.9078
mean number of flights, formula: 7.9078
mean number of flights, simulated: 7.9076
mean path length, formula: 158.16 angstrom
mean path length, simulated: 158.14 angstrom
path length exceeded with probability 0.0001: 566.86 angstrom
the same path length: 1071.21 bohr
threshold in mean free paths: 28.3431
number of long runs: 8
hits in each long run: 97 82 89 103 107 108 98 92
total histories in all long runs: 7999200
pooled estimate of p: 9.7010e-05
predicted relative error of pooled estimate: 0.0354
first run, estimate of p: 9.7010e-05
first run, relative error from its own hits: 0.1015
short runs, tail probability: 0.01
short runs, path threshold: 377.92 angstrom
short runs, histories in each for ten percent: 9900
short runs, number: 808
short runs, observed relative scatter: 0.1003
short runs, chance within ten percent, binomial: 0.6629
short runs, observed share within ten percent: 0.6522
```
